# Why wells without a common atom can absorb anisotropically in the plane

## 1. What symmetry allows

For light travelling along the growth axis $z$, absorption at a given photon energy is a quadratic form in the polarization, $I(\mathbf e)=\sum_{ij}e_iM_{ij}e_j$. For linear polarization only the symmetric part of the real $2\times2$ matrix $M$ contributes. Suppose that turning the well by 90° about $z$ leaves it unchanged. The turn takes $x\to y$, $y\to -x$, so invariance requires

$$M_{xx}=M_{yy},\qquad M_{xy}=-M_{yx}.$$

Since $M$ is symmetric, $M_{xy}=0$. Then $M$ is a multiple of the unit matrix and absorption is isotropic in the plane. The rotoreflection $S_4$, a 90° turn combined with $z\to-z$, acts on in-plane vectors in the same way and gives the same prohibition.

The question is therefore which systems possess one of these operations.

**The standard envelope Hamiltonian.** It contains band edges that depend on $z$, Luttinger kinetic terms and spin-orbit coupling. The kinetic terms have cubic symmetry including inversion, and a 90° turn about $z$ leaves any profile $V(z)$ alone. The model thus has a fourfold axis, even for a tilted well.

**The crystal.** Zinc blende has no fourfold rotation about [001], but it has $S_4$. A well keeps $S_4$ if its profile is symmetric and its two interfaces are $S_4$ images of each other; its point group is then $D_{2d}$. If the interfaces are not such images, $C_{2v}$ remains for ideal layers. Its mirror planes contain [110] and $[1\bar10]$, and no operation exchanges these axes.

The prohibition thus comes from a symmetry of the model that the crystal may lack. I measure the anisotropy by

$$P=\frac{I_{110}-I_{1\bar10}}{I_{110}+I_{1\bar10}} .$$

The fourfold axis does not make every individual transition isotropic. In the 5 nm well of Section 5, without interface terms, an in-plane wavevector of 0.20 nm$^{-1}$ at 25° to [100] gives $P=-23\%$ for the lowest transition. Adding the wavevector turned by 90° reduces this to zero within rounding, also with a tilt of 0.1 MV/cm. Light excites both wavevectors, so the sum is what counts.

## 2. What the interface bonds contribute

Call the well's cation and anion $C,A$, and the barrier's $c,a$. Along [001], atomic layers alternate between cations and anions at spacing $h$, a quarter of the lattice constant. The bonds between neighbouring layers lie in a vertical plane containing [110], those of the next pair in a plane containing $[1\bar10]$, and so on alternately.

A bond plane acts differently on a $p$ orbital lying in it and on one perpendicular to it. Let bond layer $n$ shift these two by $+e_n$ and $-e_n$, leaving aside their common shift. With $X,Y$ the valence orbitals along the cubic axes, define

$$Q=|X\rangle\langle Y|+|Y\rangle\langle X| .$$

Since $Q(X\pm Y)=\pm(X\pm Y)$, this operator is $+1$ for the orbital along [110] and $-1$ for that along $[1\bar10]$. Bond layer $n$ contributes $(-1)^ne_nQ$. Between a heavy-hole envelope $F_h$ and a light-hole envelope $F_l$, the strength multiplying $Q$ is

$$V=h\sum_n(-1)^n e_n f(z_n),\qquad f=F_hF_l .$$

In this simple model, $e_n$ depends on the two atoms of the bond alone: $b$ for $ca$, $w$ for $CA$, and $i_1$, $i_2$ for the interface bonds $aC$ and $Ac$. In the stack

$$\ldots c\,a\,|\,C\,A\,C\,A\ldots C\,A\,|\,c\,a\ldots$$

both interface bonds have an anion below and a cation above. They lie in the same kind of plane, whose sign I take as positive.

### Summing the alternating series

Let $S(z)=\sum_{n\ge0}(-1)^nf(z+nh)$. Shifting by one layer gives $S(z)+S(z+h)=f(z)$. Insert $S=\alpha f+\beta hf'$ and expand to first order in $h$:

$$2\alpha f+(\alpha+2\beta)hf'=f\quad\Rightarrow\quad \alpha=\tfrac12,\ \beta=-\tfrac14 .$$

Without the term $n=0$, the series to the right of a bond is $-f/2-hf'/4$. To the left, $h$ changes sign and it is $-f/2+hf'/4$. Let subscripts 1 and 2 denote the two interface bonds. The contributions are:

- interface bonds: $i_1f_1+i_2f_2$;
- left barrier: $b(-f_1/2+hf_1'/4)$;
- well: $w(-f_1/2-hf_1'/4-f_2/2+hf_2'/4)$;
- right barrier: $b(-f_2/2-hf_2'/4)$.

The well entry is the series to the right of bond 1 minus the part that starts at bond 2. If $f$ is even about the midpoint of the two interface bonds, $f_2=f_1$ and $f_2'=-f_1'$, so

$$V\simeq h\left[f_1(i_1+i_2-b-w)+\tfrac12(b-w)hf_1'\right].\tag{1}$$

The interior of each material has cancelled; only quantities at the interfaces remain.

As a test, take $h=0.147$ nm, $b=1.30$, $w=1.00$, $i_1=1.25$, $i_2=0.90$ eV, interface bonds at $\pm10h$, and the dimensionless weight $f=e^{-z^2/(3\,\mathrm{nm})^2}$. The bracket of bond energies is $-0.15$ eV. Direct summation and equation (1) both give $-0.0165$ eV nm.

### Three cases

To leading order, (1) corresponds to two local terms with strengths

$$v_L=h\left(i_1-\frac{b+w}{2}\right),\qquad v_R=h\left(i_2-\frac{b+w}{2}\right).$$

*Common anion.* Here $a=A$, so $i_1=w$ and $i_2=b$. Then $v_L=h(w-b)/2=-v_R$. Each interface is anisotropic, but the two compensate in a symmetric well.

*No common atom, like interface bonds.* If both interfaces carry $aC$ bonds, one has its anion below and the other has it above. The bond planes are perpendicular, the signs opposite, and again $v_R=-v_L$.

*No common atom, unlike interface bonds.* No symmetry relates $v_L$ to $v_R$, and a remainder is allowed.

Allowed does not mean large. If each bond energy were a sum of an anion part and a cation part, then $i_1+i_2=b+w$, and the leading term would vanish even for unlike bonds. The slope term in (1) would survive, but it depends on where the envelope is centred. In a $D_{2d}$ well the envelope is even about the $S_4$ centre, which for a common atom lies half a layer from the midpoint used in (1), and the complete sum vanishes there.

The missing common atom is thus neither a guarantee of anisotropy nor a measure of it. What matters is whether the two interfaces compensate.

### An atomistic comparison

The symmetry argument can be tested without envelopes or assumed interface terms. Take a periodic tight-binding superlattice with one $s$ and three $p$ orbitals per atom, and spin. The round model parameters, in eV, are:

- $s$ energies for $A,a,C,c$: $-8.0,-8.3,-3.0,-2.4$;
- $p$ energies: $1.0,0.6,4.0,4.2$;
- atomic spin-orbit splittings: $0.4,0.2,0.2,0.2$;
- couplings summed over four neighbours, without direction signs: $ss$ $-6.5$; equal $p$ orbitals $2.0$; different $p$ orbitals $5.0$; anion $s$–cation $p$ $4.5$; cation $s$–anion $p$ $5.0$.

Well and barrier have ten cells each. For like interface bonds, one well anion is replaced by a barrier anion. At zero in-plane wavevector the band-edge transition gives $P=0$ within rounding for the common-atom well and for the well with like bonds. With unlike bonds it gives $P=0.82\%$. Turning the layer sequence upside down, with the crystal's bond directions held fixed, gives $-0.82\%$.

The reversal has a simple reason: inverting the sequence is equivalent to applying $S_4$ to the whole well, which exchanges the two in-plane axes. These values belong to the model crystal and are not a prediction for a named material. The size also belongs to this superlattice rather than to an isolated well: with twenty barrier cells instead of ten, the unlike-bond value falls from 0.82% to 0.35%. The zeros and the sign reversal follow from symmetry and do not depend on these thicknesses.

## 3. How the interface term reaches the optical spectrum

In the envelope model I now treat $v_L,v_R$ as effective parameters. Hole energies are counted positive downward from the well's valence edge, whereas $v_i$ is an electron energy. The hole Hamiltonian therefore gains

$$H_I=-Q\left[v_L\delta(z-z_L)+v_R\delta(z-z_R)\right],$$

$$V=v_LF_h(z_L)F_l(z_L)+v_RF_h(z_R)F_l(z_R).\tag{2}$$

At zero in-plane wavevector, $H_I$ couples the heavy-hole state with $J_z=3/2$ to the light-hole state with $J_z=-1/2$:

$$|h\rangle=-\frac{X+iY}{\sqrt2}\uparrow,\qquad
|l\rangle=\frac{X-iY}{\sqrt6}\uparrow+\sqrt{\tfrac23}\,Z\downarrow .$$

Since $Q(X-iY)=Y-iX=-i(X+iY)$,

$$\langle h|Q|l\rangle=-\frac{1}{\sqrt{12}}(-i)\,\langle X+iY|X+iY\rangle=\frac{2i}{\sqrt{12}}=\frac{i}{\sqrt3}.$$

Let $\delta=E_l-E_h>0$ be the splitting of the first light- and heavy-hole levels, and measure energy from $E_h$. The two-level matrix is

$$H=\begin{pmatrix}0&-ig\\ ig&\delta\end{pmatrix},\qquad g=\frac{V}{\sqrt3}.$$

Write the lower state as $\cos\theta|h\rangle-i\sin\theta|l\rangle$ and $t=\tan\theta$. The first row gives $E=-gt$. The second gives $g=t(\delta-E)=t\delta+gt^2$. Hence

$$\tan2\theta=\frac{2t}{1-t^2}=\frac{2g}{\delta}=\frac{2V}{\sqrt3\,\delta}.\tag{3}$$

The conduction state $e_1$ has $s$ character. For polarization in the plane, the amplitude is the $p$ component along $\mathbf e$ times an envelope overlap. Let $S_h=\langle e_1|h_1\rangle$, $S_l=\langle e_1|l_1\rangle$ and $r=S_l/S_h$. The part reaching the spin-up electron is proportional to

$$(X+iY)+iu(X-iY),\qquad u=\frac{r\tan\theta}{\sqrt3}.$$

The coefficient of $X$ is $1+iu$ and that of $Y$ is $i+u$. Their sum is $(1+i)(1+u)$ and their difference $(1-i)(1-u)$. The intensities along [110] and $[1\bar10]$ are thus in the ratio $(1+u)^2:(1-u)^2$, and

$$P=\frac{(1+u)^2-(1-u)^2}{(1+u)^2+(1-u)^2}=\frac{2u}{1+u^2}.\tag{4}$$

The time-reversed partner gives the same result for linear polarization. The $Z$ part is not excited by this light.

For weak mixing, $\tan\theta\simeq V/(\sqrt3\,\delta)$ and

$$P\simeq\frac{2}{3}\,\frac{Vr}{\delta}.\tag{5}$$

The sign can be read physically. Positive $V$ raises the electron energy of the [110] orbital, so the uppermost valence state contains more of it and absorbs more strongly along [110].

In the opposite limit $\delta\to0^+$ with $V>0$, $\theta=45^\circ$. With $r=1$, equation (4) gives $P=\sqrt3/2$, or 87%. Even a small interface term then chooses the state, but a two-level model needs all other levels, and the linewidth, to be unimportant.

A common-atom well is protected only while its envelope is symmetric. With $v_R=-v_L$, (2) becomes $V=v_L[f(z_L)-f(z_R)]$. A field or a graded profile can make this nonzero. The fourfold axis of the standard model hides this case too.

## 4. What the split-off band contributes

Equation (5) retains only the $J=3/2$ states. But $Q$ turns $|h\rangle$ into

$$Q|h\rangle=-i|m\rangle,\qquad |m\rangle=\frac{X-iY}{\sqrt2}\uparrow,$$

and $|m\rangle$ is one third light hole and two thirds split-off hole. Its full response can be estimated if all envelopes are taken to have the same shape, with one value of $k^2$.

Let $\Delta$ be the spin-orbit splitting. In the basis $|m\rangle,|Z\downarrow\rangle$, the spin-orbit part of the hole energy has diagonal elements $2\Delta/3$ and $\Delta/3$. Its eigenvalues must be 0 and $\Delta$, so the squared off-diagonal element is $2\Delta^2/9$. The $m$ orbital has the same kinetic energy along $z$ as the heavy hole; the $Z$ orbital has more, by $D$. Relative to $E_h$, the matrix is

$$\begin{pmatrix}2\Delta/3&s\\ s^*&\Delta/3+D\end{pmatrix},\qquad |s|^2=\frac{2\Delta^2}{9}.$$

The $mm$ element of its inverse is the second diagonal element divided by the determinant:

$$G=\frac{\Delta/3+D}{(2\Delta/3)(\Delta/3+D)-2\Delta^2/9}
=\frac{\Delta/3+D}{2\Delta D/3}=\frac1{2D}+\frac{3}{2\Delta}.$$

First-order perturbation theory adds $-iVG|m\rangle$ to $|h\rangle$. This has the form treated above with $u=VG$, so $P\simeq2VG$. The light hole is two thirds $Z$, hence $\delta=2D/3$, and

$$P\simeq\frac{2V}{3\delta}+\frac{3V}{\Delta}.\tag{6}$$

The first term is (5) with $r=1$. The second is the correction for finite spin-orbit splitting. Their ratio, $9\delta/(2\Delta)$, shows that $\delta\ll\Delta$ alone is not a comfortable condition: the factor $9/2$ matters. In a narrow well the correction can equal the original term.

## 5. A 5 nm well, contribution by contribution

The parameters are rough typical ones for InGaAs between InP barriers: valence and conduction offsets 0.35 and 0.25 eV, gap 0.75 eV, $\Delta=0.33$ eV, Luttinger parameters $\gamma_1=11.0$, $\gamma_2=4.2$, $\gamma_3=5.0$, and electron mass $0.043\,m_0$. Along $z$ the heavy-hole mass is $1/(\gamma_1-2\gamma_2)=0.385\,m_0$ and the light-hole mass $1/(\gamma_1+2\gamma_2)=0.052\,m_0$. At first the barriers have the same masses. They keep the well's $\Delta$ throughout, although that of InP is smaller, about 0.11 eV. Using that value in the barriers would raise the coupled results below by about 0.15 percentage point, 3.5% to 3.6% and 5.3% to 5.5%.

The interface strengths are free model parameters, $v_L=0.08$ and $v_R=-0.03$ eV nm. Their sum, divided by $h=0.147$ nm, corresponds to an uncompensated bond energy of 0.34 eV.

**Confinement.** For an even state, $k\tan(kL/2)=\kappa$. For the heavy hole this gives $k=0.517$ nm$^{-1}$, and

$$E_h=\frac{\hbar^2}{2m_0}(\gamma_1-2\gamma_2)k^2
=0.0381\times2.6\times0.517^2\ \mathrm{eV}=26.5\ \mathrm{meV}.$$

The light hole lies at 111.5 meV, so $\delta=85.0$ meV. The normalized wall amplitudes are $F_h=0.157$ and $F_l=0.274$ nm$^{-1/2}$.

**Interface coupling.** Both walls have the same amplitudes, hence

$$V=(0.08-0.03)\times0.1574\times0.2735\ \mathrm{eV}=2.15\ \mathrm{meV}.$$

**Light-hole mixing.** The overlaps are $S_h=0.911$ and $S_l=0.992$, giving $r=1.088$. Equation (5) yields

$$P=\frac{2\times2.152\times1.088}{3\times85.04}=1.84\%.$$

The closed formula (4) gives the same to this precision. Including all light-hole states to first order gives 1.85%, so the first one dominates. Solving the coupled problem at the full strengths, with the split-off band moved far away, gives 1.90%.

**Split-off mixing.** Restoring $\Delta=0.33$ eV raises the coupled result to 3.5%. Equation (6) gives an estimate of this size:

$$\frac{2\times2.152}{3\times85.04}+\frac{3\times2.152}{330}
=1.69\%+1.96\%=3.6\%.$$

That the two totals lie so close is partly luck. Equation (6) assumes one envelope shape for all bands, whereas the wall amplitudes $F_h$ and $F_l$ differ by a factor of 1.7; using $F_h^2$ or $F_l^2$ in place of $F_hF_l$ would change the estimate by that factor. It should be trusted only for the order of magnitude. In the coupled calculation, finite spin-orbit splitting adds 1.6 percentage points to the 1.9% found without it. Only 1.2 of these are of first order in the interface strengths: scaled up from weak strengths, the coupled result is 3.07% with the split-off band and 1.85% without it. The first-order formula (6) is properly compared with 3.1%; the step from there to 3.5% is nonlinear in $v_L$ and $v_R$. Part of this addition arises because the split-off band also pushes the light-hole level closer to the heavy-hole level.

**Compensation.** With everything else fixed, $v_R=-0.08$ eV nm gives $P=0$ within rounding, whereas $v_R=+0.08$ eV nm gives 10.4%. In this symmetric well the anisotropy vanishes with the sum $v_L+v_R$, and for weak interface terms it is proportional to that sum. Strong terms of opposite sign also reshape the hole states, so the sum alone then no longer fixes $P$. The example already shows this: at the same sum of 0.05 eV nm, $v_L=v_R=0.025$ gives 3.1%, the values used here give 3.5%, and $v_L=0.15$, $v_R=-0.10$ give 5.8%.

### Dependence on width

In a wide well with deep confinement, $kL\to\pi$ and the wall condition gives $\cos(kL/2)\simeq k/\kappa$. The wall amplitudes are then $F\simeq\sqrt{2/L}\,\pi/(\kappa L)$, so $V\propto L^{-3}$. The splitting falls as $L^{-2}$. At fixed interface strengths, the first term of (6) thus falls as $1/L$ and the second, $3V/\Delta$, as $L^{-3}$. The common envelope assumed in (6) leaves out how split-off mixing reshapes the light-hole state at the walls. In a wide well the full split-off correction therefore need not follow $L^{-3}$, or even keep its sign. The formula also stops being useful once $\delta$ is comparable with the linewidth or the exciton binding energy.

## 6. How far the number can be trusted

**Barrier masses.** Of the two changes to $P$ computed in this section, this is the larger. With rough InP-like barrier values, $\gamma_1=5.0$, $\gamma_2=1.6$ and electron mass $0.08\,m_0$, the coupled result rises from 3.5% to 5.3%. The direction can be understood for a single band. Continuity of $F'/m$ gives

$$\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b}\propto\sqrt{\frac{\Delta V-E}{m_b}},$$

where $m_w,m_b$ are the well and barrier masses and $\Delta V$ is the offset. A heavier barrier mass lowers the right side, hence $k$, and raises the wall amplitude relative to that at the centre. The interface is then sampled more strongly. The light-hole level also falls by more than the heavy-hole level, so $\delta$ shrinks and the mixing grows further.

**Conduction nonparabolicity.** Raising the electron mass to $0.049\,m_0$, as the confinement energy of 106 meV against the 0.75 eV gap suggests, lowers $P$ by 0.04 percentage point, from 3.48% to 3.44% (a finer grid raises both values by up to 0.005). It enters only through the overlaps here.

**Excitons and temperature.** A two-dimensional estimate with permittivity 14 gives a binding energy of 7 meV. The splitting $\delta=85$ meV leaves out split-off mixing and the heavier barrier masses, which together lower it to roughly 50 meV. This is still well above the binding energy, so Coulomb mixing of the two hole levels should be modest. The thermal energy at 300 K is 26 meV. Broadening can blend transitions with different anisotropies, and I have not computed that spectrum.

**Real interfaces.** The offsets, masses and width are in the usual range for InGaAs/InP, but the interface strengths are not derived from that material. Real growth can exchange As and P across an interface, spread it over several layers and strain its bonds. These processes change $v_L$ and $v_R$ separately. The range from zero to 10.4% found above, for $v_R$ between $-0.08$ and $+0.08$ eV nm, shows how strongly the answer depends on them. The 5.3% is therefore the response to assumed interfaces, not a predicted material value.

For a device that receives light along the growth axis and should not respond to its polarization, the model recommends like interface bonds and a symmetric profile, provided that growth realizes both and that no field or anisotropic strain removes $S_4$. For one that should respond to it, the useful quantity, as long as the interface terms are weak, is the uncompensated strength weighted by the envelopes at the walls. The numerical output gives the intermediate values.

## Computed results

```
TB: cells in well / barrier = 10 / 10
TB: band-edge transition = 1.493 eV
TB: Z-orbital weight of top hole state = 0.00029
TB: P common atom = -2.9e-12 %
TB: P like interface bonds = -3.5e-13 %
TB: P unlike interface bonds = 0.818 %
TB: P unlike, inverted well = -0.818 %
Bond test energies b, w = 1.30, 1.00 eV
Bond test energies i1, i2 = 1.25, 0.90 eV
Bond sum explicit = -0.016510 eV nm
Bond sum formula = -0.016511 eV nm
Bond sum, like interfaces = -3.9e-18 eV nm
Finite k = 0.20 1/nm at 25 deg
P standard, single k = -23.32 %
P standard, k plus rotated k = 1.8e-13 %
P standard, same with tilt 0.1 MV/cm = -9.4e-13 %
P with interface terms, k plus rotated k = 2.60 %
Well width = 5.0 nm; gap = 0.75 eV
Offsets valence, conduction = 0.35, 0.25 eV
Spin-orbit splitting = 0.33 eV
Luttinger g1, g2, g3 = 11.0, 4.2, 5.0
Masses e, hh, lh = 0.043, 0.385, 0.0515 m0
Strengths v_L, v_R = 0.08, -0.03 eV nm
hbar^2/(2 m0) = 0.03810 eV nm^2
E_hh1 = 26.47 meV; E_lh1 = 111.51 meV
E_e1 = 105.63 meV
k_h, kappa_h = 0.5169, 1.8072 1/nm
k_l, kappa_l = 0.3884, 0.5680 1/nm
Wall amplitudes F_h, F_l = 0.1574, 0.2735 nm^-1/2
Overlaps e1-hh1, e1-lh1 = 0.9114, 0.9916; r = 1.0880
Coupling V = 2.152 meV
Splitting delta = 85.04 meV
P linear two-level = 1.835 %
P closed two-level = 1.835 %
P first-order, all lh states = 1.853 %
P coupled, weak-term slope, no split-off = 1.853 %
P coupled, no split-off band = 1.900 %
P coupled, with split-off band = 3.480 %
P coupled, v_L = v_R = 0: 0.0e+00 %
P coupled, v_R = -v_L: 3.1e-13 %
P coupled, v_R = v_L: 10.404 %
Barrier g1, g2, m_e = 5.0, 1.6, 0.08 m0
P with barrier masses = 5.335 %
Nonparabolic electron mass = 0.0491 m0
P with nonparabolic electron mass = 3.438 %
Relative permittivity = 14; reduced mass = 0.0260 m0
Exciton binding, 2D upper estimate = 7.22 meV
Thermal energy at 300 K = 25.85 meV
```
